# Bias parity of the field-like torque in elastic tunnel junctions: a program that tests the result

```python
# RESULT UNDER TEST
# The field-like torque T_n on the right electrode of a spin-conserving tunnel
# junction is even in bias if the junction is mirror symmetric; unequal
# electrodes permit a term linear in bias.
# Symbols: bias = e*V in eV, left Fermi level minus right Fermi level;
# an electrode is (majority depth, minority depth) of its bands below its own
# Fermi level in eV; theta = angle between majority-spin directions m_L and m_R;
# n = m_L x m_R / sin(theta). m_R = z and m_L lies in the xz plane, so n = -y.
# Motion across the barrier lives on a lattice of 0.05 nm step, which makes the
# field-like torques about 4 to 6 % larger than in the continuum limit and the A/B
# linear coefficient about 9 % larger; transverse motion is free.
# Half-junction Green function: g = s + d (m . sigma).
import numpy as np
from scipy import constants as sc
from scipy.optimize import brentq

HB2M = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18      # hbar^2/2m, eV nm^2
DENS = 1 / (4 * np.pi * HB2M)                      # transverse states, 1/(eV nm^2)
MICRO = sc.e * 1e18 * 1e6                          # eV/nm^2 -> uJ/m^2
KB = sc.k / sc.e
THICK, HEIGHT, TEMP = 1.0, 1.0, 300.0              # nm, eV, K
KT = KB * TEMP
A, B = (4.0, 0.5), (2.5, 0.3)
SITES = 20
PAULI = np.array([[[1, 0], [0, 1]], [[0, 1], [1, 0]],
                  [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]], dtype=complex)


def hopping(sites):
    return HB2M * (sites / THICK)**2


def lead_green(energy, hop):
    """Retarded end-site Green function; energy is measured from the band bottom."""
    z = energy / (2 * hop) - 1
    root = np.sqrt(np.abs(1 - z * z))
    return np.where(np.abs(z) < 1, z - 1j * root, z + root) / hop


def barrier(bias, sites=SITES, heights=(HEIGHT, HEIGHT), screen=(0.0, 0.0)):
    """Barrier potential; screen = shares of the bias lost in the electrodes."""
    x = (np.arange(sites) + 0.5) / sites
    left = heights[0] + bias * (0.5 - screen[0])
    right = heights[1] - bias * (0.5 - screen[1])
    return left + (right - left) * x


def energy_nodes(left, right, bias, top, order=32):
    """Quadrature split at band edges, with nodes crowded at the edges."""
    marks = [bias / 2 - b for b in left] + [-bias / 2 - b for b in right]
    marks += [bias / 2, -bias / 2]
    marks = sorted([m for m in marks if m < top - 1e-12] + [top])
    u, w = np.polynomial.legendre.leggauss(order)
    u, w = (u + 1) / 2, w / 2
    energies, weights = [], []
    for lo, hi in zip(marks, marks[1:]):
        if hi - lo > 1e-12:
            energies.append(lo + (hi - lo) * np.sin(np.pi * u / 2)**2)
            weights.append(w * (hi - lo) * np.pi / 2 * np.sin(np.pi * u))
    return np.concatenate(energies), np.concatenate(weights)


def filling(mu, energy, kt):
    """Fermi function integrated over the transverse kinetic energy."""
    return kt * np.logaddexp(0, (mu - energy) / kt)


# ---------- full solution of the open junction, no tunnelling expansion ----------
def open_junction(energy, left, right, bias, theta, sites, heights, screen, spin_field):
    hop = hopping(sites)
    m_left = np.array([np.sin(theta), 0, np.cos(theta)])
    m_right = np.array([0.0, 0.0, 1.0])
    sigma = []
    for bands, shift, m in ((left, bias / 2, m_left), (right, -bias / 2, m_right)):
        up = lead_green(energy - shift + bands[0], hop)
        down = lead_green(energy - shift + bands[1], hop)
        m_sigma = np.tensordot(m, PAULI[1:], 1)
        sigma.append(hop**2 * ((up + down)[:, None, None] / 2 * PAULI[0]
                               + (up - down)[:, None, None] / 2 * m_sigma))
    chain = np.diag(barrier(bias, sites, heights, screen) + 2 * hop)
    chain = chain - hop * (np.eye(sites, k=1) + np.eye(sites, k=-1))
    ham = np.kron(chain, PAULI[0])
    if spin_field:                       # exchange field on the two central sites
        axis = (m_left + m_right) / np.linalg.norm(m_left + m_right)
        centre = np.zeros(sites)
        centre[sites // 2 - 1: sites // 2 + 1] = spin_field
        ham = ham + np.kron(np.diag(centre), np.tensordot(axis, PAULI[1:], 1))
    matrix = energy[:, None, None] * np.eye(2 * sites) - ham
    matrix[:, :2, :2] -= sigma[0]
    matrix[:, -2:, -2:] -= sigma[1]
    return matrix, sigma


def flow(left, right, bias=0.0, theta=np.pi / 2, kt=KT, sites=SITES,
         heights=(HEIGHT, HEIGHT), screen=(0.0, 0.0), spin_field=0.0):
    """Rows: barrier bonds. Columns: charge-like flow, then spin flow x, y, z
    towards the right, in eV/nm^2."""
    energy, weight = energy_nodes(left, right, bias, abs(bias) / 2 + 16 * kt)
    matrix, sigma = open_junction(energy, left, right, bias, theta, sites,
                                  heights, screen, spin_field)
    source = np.zeros((2 * sites, 4), dtype=complex)
    source[:2, :2] = np.eye(2)
    source[-2:, 2:] = np.eye(2)
    green = np.linalg.solve(matrix, np.broadcast_to(source, (len(energy), 2 * sites, 4)))
    density = 0
    for k, mu in enumerate((bias / 2, -bias / 2)):
        g = green[:, :, 2 * k: 2 * k + 2].reshape(len(energy), sites, 2, 2)
        gamma = 1j * (sigma[k] - sigma[k].conj().swapaxes(1, 2))
        pair = (g @ gamma[:, None])[:, 1:] @ g[:, :-1].conj().swapaxes(2, 3)
        density = density + np.tensordot(weight * filling(mu, energy, kt), pair, 1)
    trace = np.einsum('mba,jab->jm', PAULI, density)
    return DENS * hopping(sites) * trace.imag / (2 * np.pi)


def torque(left, right, bias=0.0, **options):
    """Field-like torque on the right electrode, uJ/m^2."""
    return -flow(left, right, bias, **options)[-1, 2] * MICRO


def slope(left, right, step=0.02, **options):
    return (torque(left, right, step, **options)
            - torque(left, right, -step, **options)) / (2 * step)


# ---------- derived tunnelling formula from the two half junctions ----------
def half_green(energy, bands, shift, potential, hop, mass=1.0, e_par=0.0):
    """s and d at the inner end of electrode plus half barrier (barrier mass ratio)."""
    inner, joint = hop / mass, hop * (1 + 1 / mass) / 2
    result = []
    for depth in bands:
        g = 1 / (1 / lead_green(energy - shift + depth, hop) - (joint - hop))
        previous = joint
        for level in potential:
            onsite = level + previous + inner + e_par * (1 / mass - 1)
            g = 1 / (energy - onsite - previous**2 * g)
            previous = inner
        result.append(g)
    return (result[0] + result[1]) / 2, (result[0] - result[1]) / 2


def products(energy, left, right, bias, mass=1.0, e_par=0.0):
    hop = hopping(SITES)
    pot = barrier(bias, heights=(HEIGHT / mass, HEIGHT / mass))
    half = SITES // 2
    s_l, d_l = half_green(energy, left, bias / 2, pot[:half], hop, mass, e_par)
    s_r, d_r = half_green(energy, right, -bias / 2, pot[:half - 1:-1], hop, mass, e_par)
    t2 = (hop / mass)**2
    link = t2 / np.abs(1 - t2 * s_l * s_r)**2
    return (link * (d_l * d_r).imag, link * (d_l * d_r.conj()).imag,
            link * np.abs(d_l * d_r))


PRE = -2 / np.pi * DENS * MICRO


def formula(left, right, bias, kt=KT):
    """Mean-occupation part, occupation-difference part, and size without signs."""
    energy, w = energy_nodes(left, right, bias, abs(bias) / 2 + 16 * kt)
    f_l, f_r = filling(bias / 2, energy, kt), filling(-bias / 2, energy, kt)
    same, cross, size = products(energy, left, right, bias)
    return (PRE * np.sum(w * (f_l + f_r) / 2 * same),
            PRE * np.sum(w * (f_l - f_r) / 2 * cross),
            abs(PRE) * np.sum(w * (f_l + f_r) / 2 * size))


def slope_parts(left, right, step=0.02):
    energy, w = energy_nodes(left, right, 0.0, 16 * KT)
    fermi = 1 / (np.exp(energy / KT) + 1)
    occupation = PRE * np.sum(w * fermi / 2 * products(energy, left, right, 0.0)[1])
    shifted = []
    for bias in (step, -step):
        energy, w = energy_nodes(left, right, bias, 16 * KT + step)
        shifted.append(PRE * np.sum(w * filling(0, energy, KT)
                                    * products(energy, left, right, bias)[0]))
    return occupation, (shifted[0] - shifted[1]) / (2 * step)


def cold_torque(left, right, bias, mass):
    """Zero-temperature formula, explicit transverse sum, any barrier mass."""
    u, wu = np.polynomial.legendre.leggauss(24)
    u, wu = (u + 1) / 2, wu / 2
    total = 0.0
    for sign, mu in ((1, bias / 2), (-1, -bias / 2)):
        energy, w = energy_nodes(left, right, bias, mu)
        e_par = (mu - energy)[:, None] * u
        same, cross, _ = products(energy[:, None], left, right, bias, mass, e_par)
        total += np.sum((w * (mu - energy))[:, None] * wu * (same + sign * cross) / 2)
    return PRE * total


# ---------- tests ----------
V = 0.5
aa = {v: torque(A, A, v) for v in (-0.5, -0.25, 0.0, 0.25, 0.5)}
ab = {v: torque(A, B, v) for v in (-0.5, -0.25, 0.0, 0.25, 0.5)}
size_aa, size_ab = formula(A, A, V)[2], formula(A, B, V)[2]

# evenness for the mirror-symmetric junction; the in-plane torque is not even
for v in (0.25, 0.5):
    assert abs(aa[v] - aa[-v]) < 1e-6 * size_aa
plane = [flow(A, A, v)[-1, 1] * MICRO for v in (V, -V)]
assert abs(plane[0] - plane[1]) > 0.1 * max(map(abs, plane))

# spin conservation through the barrier, and exchange of the electrodes
bonds = -flow(A, B, V)[:, 2] * MICRO
assert np.ptp(bonds) < 1e-6 * size_ab
assert abs(ab[V] - torque(B, A, -V)) < 1e-6 * size_ab

# equilibrium torque equals minus the angle derivative of the grand potential
delta = 0.05
energy, weight = energy_nodes(A, B, 0.0, 16 * KT)
signs = [np.linalg.slogdet(open_junction(energy, A, B, 0.0, np.pi / 2 + s * delta, SITES,
                                         (HEIGHT, HEIGHT), (0, 0), 0)[0])[0] for s in (1, -1)]
from_energy = -DENS / np.pi * MICRO * np.sum(
    weight * filling(0, energy, KT) * np.angle(signs[0] / signs[1])) / (2 * delta)
# the finite angle step costs delta^2/6 = 4e-4
assert abs(from_energy - ab[0.0]) < 2e-3 * size_ab

# sin(theta) law
sine_ratio = torque(A, B, V, theta=np.pi / 6) / ab[V]
assert abs(sine_ratio - 0.5) < 5e-3

# tunnelling formula against the full solution; repeated reflections are neglected
errors = []
for pair, table, size in (((A, A), aa, size_aa), ((A, B), ab, size_ab)):
    for v in (-0.5, 0.0, 0.5):
        errors.append(abs(sum(formula(*pair, v)[:2]) - table[v]) / size)
assert max(errors) < 0.03

# linear term and its two parts
slope_ab = slope(A, B)
occupation, displacement = slope_parts(A, B)
slope_error = abs(occupation + displacement - slope_ab) / (abs(occupation) + abs(displacement))
assert slope_error < 0.05
assert abs(slope_ab) > 0.01 * size_ab

# where both spins propagate in the electrode, as at the Fermi level here, the phase
# of d is the sum of the two spin matching angles, up to a common constant
fine = 0.0125
d_fermi = [half_green(np.array([0.0]), e, 0.0, np.full(80, HEIGHT), HB2M / fine**2)[1][0]
           for e in (A, B)]
phase_green = np.angle(d_fermi[0] * np.conj(d_fermi[1]))
angle_sum = [sum(np.arctan(np.sqrt(b / HEIGHT)) for b in e) for e in (A, B)]
phase_match = angle_sum[0] - angle_sum[1]
assert abs(phase_green - phase_match) < 0.004

# a barrier that takes up spin: the mirror relation stays, evenness is lost
lossy_p = -flow(A, A, V, spin_field=0.01)[:, 2] * MICRO
lossy_m = -flow(A, A, -V, spin_field=0.01)[:, 2] * MICRO
assert abs(lossy_p[-1] - lossy_m[0]) < 1e-6 * size_aa
assert abs(lossy_p[-1] - lossy_m[-1]) > 0.01 * size_aa

# equal electrodes with an asymmetric barrier also give a linear term
slope_barrier = slope(A, A, heights=(1.2, 0.8))
assert abs(slope_barrier) > 0.01 * size_aa


# unequal electrodes can have zero linear term: go round A in the space of depths
def neighbour(angle):
    return (A[0] + np.cos(angle), A[1] + 0.2 * np.sin(angle))


angles = np.linspace(0, 2 * np.pi, 9)
ring = [slope(A, neighbour(x)) for x in angles]
crossings = [i for i in range(8) if ring[i] * ring[i + 1] < 0]
assert crossings
i0 = crossings[0]
silent = neighbour(brentq(lambda x: slope(A, neighbour(x)), angles[i0], angles[i0 + 1],
                          xtol=1e-4))

# ---------- size of neglected effects ----------
cold = torque(A, B, 0.0, kt=KB * 4)
assert abs(cold_torque(A, B, 0.0, 1.0) - cold) < 0.03 * size_ab
cold_slope = slope(A, B, kt=KB * 4)
MASS = 0.4                                         # rough barrier mass ratio
heavy = [cold_torque(A, B, v, MASS) for v in (-0.02, 0.0, 0.02)]
EPS_R = 10.0                                       # rough static permittivity
screening = []
for e in (A, B):
    dos = sum(np.sqrt(b) for b in e) / (4 * np.pi**2 * HB2M**1.5)   # 1/(eV nm^3)
    screening.append(np.sqrt(sc.epsilon_0 / sc.e * 1e-9 / dos))     # nm
total_length = sum(screening) + THICK / EPS_R
shares = tuple(x / total_length for x in screening)
screen_slope = slope(A, B, screen=shares)
fine_zero, fine_slope = torque(A, B, 0.0, sites=40), slope(A, B, sites=40)
particle = flow(A, A, 0.02, theta=0.0)[-1, 0] * 2 / (sc.hbar / sc.e)   # 1/(s nm^2)
ra = 0.02 / (sc.e * particle) * 1e-6               # ohm um^2
MS, FREE = 1.2e6, 1.5                              # rough A/m and nm; layer taken to absorb all transverse spin
to_mt = 1e-6 / (MS * FREE * 1e-9) * 1e3            # mT per uJ/m^2
curvature = (ab[0.25] + ab[-0.25] - 2 * ab[0.0]) / (2 * 0.25**2)

print(f"barrier {THICK} nm, {HEIGHT} eV; temperature {TEMP:.0f} K; angle 90 deg")
print(f"electrode A depths {A} eV; electrode B depths {B} eV")
print(f"decay constant at Fermi level {np.sqrt(HEIGHT / HB2M):.3f} 1/nm")
print(f"A/A parallel resistance-area product {ra:.1f} ohm um^2")
for v in aa:
    print(f"V={v:+.2f} V: T_n A/A {aa[v]:+.5f}, A/B {ab[v]:+.5f} uJ/m^2")
print(f"A/A in-plane torque at +0.5, -0.5 V: {plane[0]:+.4f}, {plane[1]:+.4f} uJ/m^2")
for v in (0.5, -0.5):
    for name, pair in (("A/A", (A, A)), ("A/B", (A, B))):
        p = formula(*pair, v)
        print(f"{name} {v:+.1f} V formula: mean {p[0]:+.5f}, difference {p[1]:+.5f} uJ/m^2")
print(f"largest formula error / unsigned size {100 * max(errors):.3f} %")
print(f"A/B -dOmega/dtheta at V=0: {from_energy:+.5f} uJ/m^2")
print(f"T_n(30 deg)/T_n(90 deg) {sine_ratio:.5f}")
print(f"A/B linear coefficient, full solution {slope_ab:+.5f} uJ/m^2 per V")
print(f"  occupation part {occupation:+.5f} uJ/m^2 per V")
print(f"  displacement part {displacement:+.5f} uJ/m^2 per V")
print(f"  mismatch of the sum {100 * slope_error:.2f} %")
print(f"A/B quadratic coefficient (from 0.25 V) {curvature:+.5f} uJ/m^2 per V^2")
print(f"A/B odd part at 0.5 V {(ab[V] - ab[-V]) / 2:+.5f} uJ/m^2")
print(f"matching-angle sums A, B: {angle_sum[0]:.4f}, {angle_sum[1]:.4f} rad")
print(f"phase difference: angles {phase_match:.4f}, Green {phase_green:.4f} rad")
print(f"10 meV spin field in barrier, A/A at +0.5, -0.5 V:")
print(f"  right bond {lossy_p[-1]:+.5f}, {lossy_m[-1]:+.5f} uJ/m^2")
print(f"  left bond {lossy_p[0]:+.5f}, {lossy_m[0]:+.5f} uJ/m^2")
print(f"A/A, barrier 1.2 to 0.8 eV: linear {slope_barrier:+.5f} uJ/m^2 per V")
print(f"zero linear term: A with depths {silent[0]:.3f}, {silent[1]:.3f} eV")
print(f"free layer (rough) {MS:.1e} A/m, {FREE} nm: {to_mt:.4f} mT per uJ/m^2")
print(f"A/B field at V=0 {ab[0.0] * to_mt:+.4f} mT; linear {slope_ab * to_mt:+.4f} mT/V")
print(f"4 K: A/B T_n(0) {cold:+.5f} uJ/m^2, linear {cold_slope:+.5f} per V")
print(f"barrier mass {MASS}, height {HEIGHT / MASS:.2f} eV, 0 K: T_n(0) {heavy[1]:+.5f} uJ/m^2")
print(f"  linear {(heavy[2] - heavy[0]) / 0.04:+.5f} uJ/m^2 per V")
print(f"screening lengths A, B {screening[0]:.4f}, {screening[1]:.4f} nm")
print(f"bias share lost in A, B (permittivity {EPS_R:.0f}) {shares[0]:.3f}, {shares[1]:.3f}")
print(f"  linear with this loss {screen_slope:+.5f} uJ/m^2 per V")
print(f"half lattice step: T_n(0) {fine_zero:+.5f}, linear {fine_slope:+.5f} (same units)")
print(f"barrier field at 0.5 V {V / THICK * 10:.1f} MV/cm; rough breakdown 10 MV/cm")
print("PASS")
```

It prints:

```
barrier 1.0 nm, 1.0 eV; temperature 300 K; angle 90 deg
electrode A depths (4.0, 0.5) eV; electrode B depths (2.5, 0.3) eV
decay constant at Fermi level 5.123 1/nm
A/A parallel resistance-area product 291.8 ohm um^2
V=-0.50 V: T_n A/A +0.13701, A/B +0.20420 uJ/m^2
V=-0.25 V: T_n A/A +0.09669, A/B +0.13513 uJ/m^2
V=+0.00 V: T_n A/A +0.08168, A/B +0.09368 uJ/m^2
V=+0.25 V: T_n A/A +0.09669, A/B +0.09016 uJ/m^2
V=+0.50 V: T_n A/A +0.13701, A/B +0.12516 uJ/m^2
A/A in-plane torque at +0.5, -0.5 V: +0.1441, +0.0814 uJ/m^2
A/A +0.5 V formula: mean +0.05933, difference +0.07884 uJ/m^2
A/B +0.5 V formula: mean +0.07817, difference +0.04805 uJ/m^2
A/A -0.5 V formula: mean +0.05933, difference +0.07884 uJ/m^2
A/B -0.5 V formula: mean +0.08889, difference +0.11648 uJ/m^2
largest formula error / unsigned size 0.575 %
A/B -dOmega/dtheta at V=0: +0.09364 uJ/m^2
T_n(30 deg)/T_n(90 deg) 0.50000
A/B linear coefficient, full solution -0.09788 uJ/m^2 per V
  occupation part -0.09571 uJ/m^2 per V
  displacement part -0.00197 uJ/m^2 per V
  mismatch of the sum 0.21 %
A/B quadratic coefficient (from 0.25 V) +0.30342 uJ/m^2 per V^2
A/B odd part at 0.5 V -0.03952 uJ/m^2
matching-angle sums A, B: 1.7226, 1.5079 rad
phase difference: angles 0.2147, Green 0.2150 rad
10 meV spin field in barrier, A/A at +0.5, -0.5 V:
  right bond +0.26379, +0.35745 uJ/m^2
  left bond +0.35745, +0.26379 uJ/m^2
A/A, barrier 1.2 to 0.8 eV: linear +0.02652 uJ/m^2 per V
zero linear term: A with depths 3.132, 0.599 eV
free layer (rough) 1.2e+06 A/m, 1.5 nm: 0.5556 mT per uJ/m^2
A/B field at V=0 +0.0520 mT; linear -0.0544 mT/V
4 K: A/B T_n(0) +0.09396 uJ/m^2, linear -0.09720 per V
barrier mass 0.4, height 2.50 eV, 0 K: T_n(0) +0.05413 uJ/m^2
  linear -0.02296 uJ/m^2 per V
screening lengths A, B 0.0774, 0.0873 nm
bias share lost in A, B (permittivity 10) 0.292, 0.330
  linear with this loss -0.10608 uJ/m^2 per V
half lattice step: T_n(0) +0.08957, linear -0.09148 (same units)
barrier field at 0.5 V 5.0 MV/cm; rough breakdown 10 MV/cm
PASS
```
